# Steady Oxide Thickness and Metal Recess in Oxidise-and-Dissolve Etching: a program that tests the result

```python
"""
Result under test: a metal whose oxide grows at B/(2x) and dissolves at rate k
reaches the oxide thickness x* = B/(2k); its recess rate is then k/R, whatever B.
Symbols (nm, min):
  x  oxide thickness            B  parabolic constant (x^2 = B t if k = 0)
  k  oxide dissolution rate     R  oxide volume made per volume of metal
  M  thickness of metal lost    phi  mobile oxidant / oxidant bound in oxide
  D  oxidant diffusivity in the oxide, B = 2 D phi
The main check solves oxidant diffusion in a film with two moving faces,
without assuming the parabolic law.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw

# ---------- inputs: round values in the rough regime of W in peroxide ----------
B, k, x0 = 60.0, 10.0, 1.0            # nm^2/min, nm/min, nm
etch_time = 5.0                       # min
T = 298.15                            # K
mass_W, mass_O, mass_H = 183.84, 15.999, 1.008          # g/mol
rho_W, rho_oxide, rho_hydrate = 19.3, 7.2, 5.5          # g/cm^3, rough
vol_W = mass_W / rho_W                                  # cm^3/mol
vol_oxide = (mass_W + 3 * mass_O) / rho_oxide
vol_hydrate = (mass_W + 4 * mass_O + 2 * mass_H) / rho_hydrate
R = vol_oxide / vol_W
phi = 0.01


def diffusion_film(B, k, phi, x0, times, n=40):
    """Oxidant diffusion in a film of moving thickness; returns x(t), M(t)."""
    D = B / (2 * phi)
    h = 1.0 / n
    s = np.linspace(0, 1, n + 1)      # depth / thickness, 0 = liquid side

    def rhs(t, y):
        c = np.concatenate(([phi], y[:n - 1], [0.0]))
        x = y[-2]
        slope_at_metal = (-4 * c[-2] + c[-3]) / (2 * h)
        growth = -D * slope_at_metal / x
        dx = growth - k
        second = (c[2:] - 2 * c[1:-1] + c[:-2]) / h**2
        first = (c[2:] - c[:-2]) / (2 * h)
        dc = D * second / x**2 + (k + s[1:-1] * dx) * first / x
        return np.concatenate((dc, [dx, growth / R]))

    start = np.concatenate((phi * (1 - s[1:-1]), [x0, 0.0]))
    sol = solve_ivp(rhs, (0, times[-1]), start, method="BDF",
                    t_eval=times, rtol=1e-8, atol=1e-11)
    assert sol.success
    return sol.y[-2], sol.y[-1]


def rate_film(growth, k, x0, times):
    """Integrates dx/dt = growth(x) - k and dM/dt = growth(x)/R."""
    sol = solve_ivp(lambda t, y: [growth(y[0]) - k, growth(y[0]) / R],
                    (0, times[-1]), [x0, 0.0], method="Radau",
                    t_eval=times, rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y


def thickness(t, B, k, x0):
    """Closed transient solution."""
    xs = B / (2 * k)
    v0 = x0 / xs - 1
    return xs * (1 + lambertw(v0 * np.exp(v0 - k * t / xs)).real)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


x_star, recess = B / (2 * k), k / R
tau = x_star / k

print(f"parabolic constant B = {B:.1f} nm^2/min")
print(f"oxide dissolution rate k = {k:.1f} nm/min")
print(f"starting oxide x0 = {x0:.1f} nm, temperature = {T:.2f} K")
print(f"densities W, WO3, WO3.H2O = {rho_W}, {rho_oxide}, {rho_hydrate} g/cm^3")
print(f"molar volumes W, WO3 = {vol_W:.3f}, {vol_oxide:.3f} cm^3/mol")
print(f"volume ratio R = {R:.3f}")
print(f"steady oxide thickness = {x_star:.3f} nm = {10*x_star:.2f} angstrom")
print(f"steady metal recess rate = {recess:.3f} nm/min"
      f" = {10*recess/60:.4f} angstrom/s")
print(f"relaxation time tau = {tau:.3f} min")

# ---------- parabolic law itself, from diffusion without dissolution ----------
xd, _ = diffusion_film(B, 0.0, phi, x0, np.array([0.0, 2.0]))
B_found = (xd[-1]**2 - x0**2) / 2.0
assert close(B_found, B, 0.01)        # corrections are of order phi
print(f"B from diffusion run, no dissolution = {B_found:.2f} nm^2/min")

# ---------- steady film and recess from the moving-boundary calculation ----------
print("diffusion runs: B nm^2/min, k nm/min, x nm, B/(2k) nm, recess nm/min")
for Bi, ki in [(30., 10.), (60., 10.), (120., 10.), (60., 5.), (60., 20.)]:
    xs = Bi / (2 * ki)
    end = 25 * xs / ki
    xd, Md = diffusion_film(Bi, ki, phi, x0, np.array([0, 0.8 * end, end]))
    rate = (Md[2] - Md[1]) / (0.2 * end)
    D = Bi / (2 * phi)
    assert close(xd[-1], D / ki * np.log1p(phi), 1e-4)
    assert close(xd[-1], xs, phi)
    assert close(rate, ki / R, 1e-4)
    print(f"  {Bi:5.0f} {ki:5.0f} {xd[-1]:8.4f} {xs:8.4f} {rate:8.4f}")

# ---------- transient, depth formula, relaxation time ----------
times = np.array([0, 0.1, tau, 1.0, 8 * tau, 9 * tau, etch_time])
xn, Mn = rate_film(lambda x: B / (2 * x), k, x0, times)
assert np.allclose(xn, thickness(times, B, k, x0), rtol=1e-7)
assert np.allclose(Mn, (k * times + thickness(times, B, k, x0) - x0) / R,
                   rtol=1e-7, atol=1e-9)
decay = (x_star - xn[5]) / (x_star - xn[4])
assert close(decay, np.exp(-1), 2e-3)
xd, _ = diffusion_film(B, k, phi, x0, np.array([0.0, tau]))
assert close(xd[-1], thickness(tau, B, k, x0), phi)
assert close(thickness(1e-6, B, k, 0.0), np.sqrt(B * 1e-6), 2e-3)
offset = (x_star - x0) / R
assert close(Mn[-1] - recess * etch_time, offset, 1e-5)
print(f"oxide thickness at 0.1 min, tau, 1 min = "
      f"{xn[1]:.3f}, {xn[2]:.3f}, {xn[3]:.3f} nm")
print(f"metal removed in {etch_time:.0f} min = {Mn[-1]:.3f} nm")
print(f"  steady part {recess*etch_time:.3f} nm, start-up offset {offset:.3f} nm")
print(f"  offset / steady part = {100*offset/(recess*etch_time):.2f} %")
print(f"wrong shortcut sqrt(Bt)-kt at {etch_time:.0f} min = "
      f"{np.sqrt(B*etch_time)-k*etch_time:.1f} nm")

# ---------- neglected: finite interface reaction ----------
A = 1.0                               # nm
late = np.array([0.0, 15.0, 20.0])
xl, Ml = rate_film(lambda x: B / (A + 2 * x), k, x0, late)
x_reaction = (B / k - A) / 2
assert close(xl[-1], x_reaction, 1e-6)
assert close((Ml[2] - Ml[1]) / 5.0, recess, 1e-6)
k_fast = 80.0


def film_gone(t, y):
    return y[0]


film_gone.terminal = True
gone = solve_ivp(lambda t, y: [B / (A + 2 * y[0]) - k_fast], (0, 10), [x0],
                 events=film_gone, rtol=1e-9, atol=1e-12)
assert k_fast > B / A and len(gone.t_events[0]) == 1
print(f"interface reaction: A = {A:.1f} nm, limit B/A = {B/A:.1f} nm/min")
print(f"  film {x_reaction:.3f} nm, recess {(Ml[2]-Ml[1])/5:.3f} nm/min")
print(f"  at k = {k_fast:.0f} nm/min film gone after {gone.t[-1]:.4f} min,"
      f" bare recess {B/A/R:.2f} nm/min")

# ---------- neglected: high field in a thin film ----------
drop, charge, half_hop = 0.5, 2, 0.15             # V, units of e, nm
kT = const.k * T / const.e                        # eV
ell = charge * drop * half_hop / kT               # nm
xf, Mf = rate_film(lambda x: B / (2 * ell) * np.sinh(ell / x), k, x0, late)
x_field = ell / np.arcsinh(2 * k * ell / B)
assert close(xf[-1], x_field, 1e-6)
assert close((Mf[2] - Mf[1]) / 5.0, recess, 1e-6)
print(f"high field: drop {drop} V, charge {charge} e, half hop {half_hop} nm")
print(f"  kT = {kT:.5f} eV, length ell = {ell:.3f} nm")
print(f"  field at x* = {10*drop/x_star:.2f} MV/cm")
print(f"  film {x_field:.3f} nm ({100*(x_field/x_star-1):+.1f} %),"
      f" recess {(Mf[2]-Mf[1])/5:.3f} nm/min")

# ---------- neglected: finite oxidant content of the film ----------
print(f"oxidant content phi = {phi}: film thickness changes by "
      f"{100*(np.log1p(phi)/phi-1):.2f} %")

# ---------- neglected: hydrated film, same thickness dissolution rate ----------
R_hydrate = vol_hydrate / vol_W
print(f"hydrated film: R = {R_hydrate:.3f}, recess {k/R_hydrate:.3f} nm/min"
      f" ({100*(R/R_hydrate-1):+.1f} %)")

# ---------- neglected: dissolved tungsten in the liquid boundary layer ----------
layer, D_liquid, c_sat = 50e-6, 1e-9, 100.0       # m, m^2/s, mol/m^3
flux = k * 1e-9 / 60 / (vol_oxide * 1e-6)         # mol/(m^2 s)
load = flux * layer / (D_liquid * c_sat)
c_wall = brentq(lambda c: flux * (1 - c / c_sat) - D_liquid * c / layer,
                0, c_sat, xtol=1e-13)
assert close(1 - c_wall / c_sat, 1 / (1 + load), 1e-9)
print(f"tungsten flux = {flux*const.N_A*1e-18:.3f} atoms/(nm^2 s)")
print(f"liquid: layer {layer*1e6:.0f} um, D {D_liquid:.0e} m^2/s,"
      f" saturation {c_sat:.0f} mmol/L")
print(f"  wall concentration {c_wall:.3f} mmol/L,"
      f" recess change {-100*c_wall/c_sat:.2f} %")

# ---------- neglected: bath temperature error ----------
barrier = 0.5                                     # eV, dissolution
factor = np.exp(barrier * const.e / const.k * (1 / T - 1 / (T + 1)))
print(f"bath 1 K warmer, barrier {barrier} eV: recess {100*(factor-1):+.2f} %")

print("tests ok")
```

It prints:

```
parabolic constant B = 60.0 nm^2/min
oxide dissolution rate k = 10.0 nm/min
starting oxide x0 = 1.0 nm, temperature = 298.15 K
densities W, WO3, WO3.H2O = 19.3, 7.2, 5.5 g/cm^3
molar volumes W, WO3 = 9.525, 32.200 cm^3/mol
volume ratio R = 3.380
steady oxide thickness = 3.000 nm = 30.00 angstrom
steady metal recess rate = 2.958 nm/min = 0.4930 angstrom/s
relaxation time tau = 0.300 min
B from diffusion run, no dissolution = 59.80 nm^2/min
diffusion runs: B nm^2/min, k nm/min, x nm, B/(2k) nm, recess nm/min
     30    10   1.4925   1.5000   2.9582
     60    10   2.9851   3.0000   2.9582
    120    10   5.9702   6.0000   2.9582
     60     5   5.9702   6.0000   1.4791
     60    20   1.4925   1.5000   5.9165
oxide thickness at 0.1 min, tau, 1 min = 1.959, 2.563, 2.963 nm
metal removed in 5 min = 15.383 nm
  steady part 14.791 nm, start-up offset 0.592 nm
  offset / steady part = 4.00 %
wrong shortcut sqrt(Bt)-kt at 5 min = -32.7 nm
interface reaction: A = 1.0 nm, limit B/A = 60.0 nm/min
  film 2.500 nm, recess 2.958 nm/min
  at k = 80 nm/min film gone after 0.0228 min, bare recess 17.75 nm/min
high field: drop 0.5 V, charge 2 e, half hop 0.15 nm
  kT = 0.02569 eV, length ell = 5.838 nm
  field at x* = 1.67 MV/cm
  film 4.114 nm (+37.1 %), recess 2.958 nm/min
oxidant content phi = 0.01: film thickness changes by -0.50 %
hydrated film: R = 4.769, recess 2.097 nm/min (-29.1 %)
tungsten flux = 3.117 atoms/(nm^2 s)
liquid: layer 50 um, D 1e-09 m^2/s, saturation 100 mmol/L
  wall concentration 0.258 mmol/L, recess change -0.26 %
bath 1 K warmer, barrier 0.5 eV: recess +6.72 %
tests ok
```
